# Depths of two internal-oxidation fronts for solutes of unequal oxide stability

An alloy fills the half-space $x>0$ and holds two dissolved solutes, B and C. The oxide of B is very stable, that of C much less so. Oxygen dissolves at the surface, where its content is held at $c_s$, and diffuses inward with constant diffusivity $D$. All contents are counted per metal atom. The oxygen needed to oxidize all of B is $b$, and that needed to oxidize all of C is $a$. Thus $b$ is the content of B times the number of oxygen atoms per B atom in its oxide. Let $c(x,t)$ be the dissolved oxygen and $P(x,t)$ the oxygen bound in oxide. The oxygen flux is $J=-D\,\partial c/\partial x$, positive inward; the number of metal atoms per volume cancels from every balance.

The oxide of C first appears at a dissolved oxygen content $c_1$, with $0<c_1<c_s$. The oxide of B needs so much less oxygen that $c$ may be set to zero at its front. Since $c$ falls from $c_s$ to zero with depth, C oxide reaches a smaller depth $X_1$ and B oxide a larger depth $X_2$. Between them lies a zone containing B oxide alone. The ratios that govern the problem are

$$\phi=\frac{c_1}{c_s},\qquad \alpha=\frac ab,\qquad r=\frac{X_2}{X_1},\qquad \varepsilon=\frac{c_s}{b}.$$

The solutes are immobile over distances comparable with $X_1$, $X_2$ and $X_2-X_1$, but can reach nearby oxide particles. Local reaction is fast, the surface does not recede, no mixed oxide forms, and the particles neither join into a continuous layer nor obstruct diffusion.

How C is converted needs care. Two sharp fronts require all of C to oxidize at the single oxygen content $c_1$. This can hold if C is nearly insoluble and present as fine particles of fixed activity. A dissolved solute behaves differently. For an oxide CO in a dilute alloy, equilibrium fixes the product of dissolved C and dissolved oxygen. If $n_0$ is the initial content of C and $n$ the part still dissolved, then

$$nc=n_0c_1,\qquad \frac{n}{n_0}=\frac{c_1}{c},\qquad f=1-\frac{c_1}{c}\quad(c\ge c_1),$$

where $f$ is the oxidized fraction. It starts from zero at $X_1$ and grows toward the surface, so $X_1$ marks an onset and not a complete conversion. Both cases can be treated together by leaving $f$ open at first.

Conservation of oxygen reads

$$\frac{\partial(c+P)}{\partial t}=-\frac{\partial J}{\partial x}=D\frac{\partial^2c}{\partial x^2}.$$

Wherever oxygen has arrived, the dissolved amount is at most $c_s$, while the bound amount is at least $b$. For $c_s\ll b$ the dissolved part of the storage can therefore be dropped. Between the fronts $P=b$ is constant, so $\partial^2c/\partial x^2=0$ and $c$ is a straight line from $c_1$ to zero. In a time $dt$ the inner front advances by $dX_2$ and consumes $b\,dX_2$ of oxygen, all supplied through this gap:

$$b\frac{dX_2}{dt}=\frac{Dc_1}{X_2-X_1}.\tag{1}$$

A second relation follows from the whole oxygen supply. The flux passing depth $x$ equals the rate at which bound oxygen accumulates beyond it,

$$J(x,t)=\frac{d}{dt}\int_x^\infty P(y,t)\,dy .$$

Integrate this over $x$ from zero to infinity. On the left, $\int J\,dx=D[c(0)-c(X_2)]=Dc_s$. On the right, exchanging the order of integration gives each layer at $y$ the weight $\int_0^y dx=y$. Hence

$$Dc_s=\frac{d}{dt}\int_0^\infty yP(y,t)\,dy .$$

The bound oxygen is $b$ for $y<X_2$, plus $af$ for $y<X_1$. Define the weighted mean oxidized fraction of C by

$$\theta=\frac{2}{X_1^2}\int_0^{X_1}x f\,dx,\qquad 0\le\theta\le1 .$$

The moment is then $(bX_2^2+a\theta X_1^2)/2$. Since it vanishes at $t=0$, integration over time gives

$$a\theta X_1^2+bX_2^2=2Dc_st.\tag{2}$$

For complete conversion, $\theta=1$, this agrees with a direct count of fluxes. With $J_1=D(c_s-c_1)/X_1$ outside the first front and $J_2=Dc_1/(X_2-X_1)$ in the gap, the front balances are $a\,dX_1/dt=J_1-J_2$ and $b\,dX_2/dt=J_2$. Multiplying them by $X_1$ and $X_2$ and adding gives

$$X_1(J_1-J_2)+X_2J_2=X_1J_1+(X_2-X_1)J_2=Dc_s,$$

which is the time derivative of (2).

The problem contains no fixed length: the boundary values are constant, and the alloy is uniform and initially free of oxygen. Its solution depends on $x/\sqrt t$, so both depths grow as $\sqrt t$, while $r$ and $\theta$ are constant. Then $dX_2/dt=X_2/(2t)$. Multiplying (1) by $X_2$, and using $X_2/(X_2-X_1)=r/(r-1)$, gives

$$\frac{bX_2^2}{2t}=Dc_1\frac{r}{r-1},\qquad
X_2^2=\frac{2Dc_st}{b}\,\frac{\phi r}{r-1}.\tag{3}$$

Put $X_1=X_2/r$ in (2), divide by $b$, and insert (3):

$$\frac{\phi r}{r-1}\left(1+\frac{\theta\alpha}{r^2}\right)=1
\quad\Longrightarrow\quad
\phi(r^2+\theta\alpha)=r^2-r .$$

Therefore

$$(1-\phi)r^2-r-\phi\theta\alpha=0,\qquad
r=\frac{1+\sqrt{1+4\phi(1-\phi)\theta\alpha}}{2(1-\phi)}.\tag{4}$$

The other root is not positive and is discarded. At $r=1$ the quadratic equals $-\phi(1+\theta\alpha)<0$, so the retained root exceeds one, as the order of the fronts demands. Equations (3) and (4), with $X_1=X_2/r$, give both depths. For sharp conversion $\theta=1$ and the answer is closed. For a dissolved solute $\theta$ must come from the oxygen profile.

Some consequences need no profile. As $\theta$ increases, (4) makes $r$ increase. Since

$$X_2^2\propto\frac{r}{r-1}=1+\frac1{r-1},\qquad X_1^2\propto\frac1{r(r-1)},$$

both depths decrease: the more oxygen C binds, the less far oxidation reaches. At fixed $\phi$, $\alpha$ and $c_s/b\to0$, the sharp formula is thus a lower bound on both depths for gradual conversion. Setting $\theta=0$ gives the upper bounds $X_2=\sqrt{2Dc_st/b}$ and $X_1=(1-\phi)X_2$, in which C takes up no oxygen and $c_1$ merely marks a point on a straight profile.

If $c_1$ approaches $c_s$, then $r$ diverges and $X_1$ shrinks to zero, leaving B to oxidize alone. For $c_1>c_s$ no C oxide forms. In the sharp case with much more C than B, $\alpha\to\infty$ at fixed $\phi$, (4) gives $r^2\simeq\phi\alpha/(1-\phi)$. Equation (3) then tends to $X_2^2=2Dc_1t/b$, and $X_1^2=X_2^2/r^2$ tends to $2D(c_s-c_1)t/a$. The slow outer front acts as a surface that supplies the inner one at the content $c_1$.

The neglect of dissolved oxygen can be checked in the sharp case, where the full equation has an error-function solution. Let $\eta=x/(2\sqrt{Dt})$ and let $u_1,u_2$ be its values at the fronts. The profiles that match the boundary values are

$$c=c_s-(c_s-c_1)\frac{\operatorname{erf}\eta}{\operatorname{erf}u_1},\qquad
c=c_1\frac{\operatorname{erf}u_2-\operatorname{erf}\eta}{\operatorname{erf}u_2-\operatorname{erf}u_1},$$

outside $X_1$ and in the gap. The derivative of $\operatorname{erf}\eta$ is $2e^{-\eta^2}/\sqrt\pi$, and the front speeds are $u_i\sqrt{D/t}$. The two flux balances become

$$\sqrt\pi\,a u_1e^{u_1^2}=\frac{c_s-c_1}{\operatorname{erf}u_1}-\frac{c_1}{\operatorname{erf}u_2-\operatorname{erf}u_1},\qquad
\sqrt\pi\,b u_2e^{u_2^2}=\frac{c_1}{\operatorname{erf}u_2-\operatorname{erf}u_1}.$$

For small $c_s/b$ both $u_i$ are small. Replacing $e^{u^2}$ by 1 and $\operatorname{erf}u$ by $2u/\sqrt\pi$ restores the straight-line balances. At $\phi=0.2$ and $\alpha=2.667$, the closed formula for $X_2$ differs from the error-function solution by 0.052 % at $\varepsilon=0.01$ and by 0.0052 % at $\varepsilon=0.001$, a difference proportional to $\varepsilon$.

For dissolved C, use the scaled depth and oxygen content

$$\xi=\frac{x}{L},\qquad L=\sqrt{\frac{2Dc_st}{b}},\qquad u(\xi)=\frac c{c_s}.$$

At fixed $x$, a function of $\xi$ changes in time at the rate $-(\xi/2t)\,d/d\xi$. Behind $X_1$ the bound oxygen is $P=b+a(1-\phi/u)$, so $dP/d\xi=a\phi u'/u^2$. Conservation becomes

$$-\frac{\xi}{2t}\left(c_s+\frac{a\phi}{u^2}\right)u'=\frac{Dc_s}{L^2}u''=\frac b{2t}u'' .$$

Multiplication by $2t/b$ gives

$$u''=-\xi\left(\varepsilon+\frac{\alpha\phi}{u^2}\right)u'\quad(u>\phi),\qquad
u''=-\varepsilon\xi u'\quad(u<\phi).\tag{5}$$

At the inner front $u=0$. There the balance $b\,dX_2/dt=J$ reads $b\xi_2L/(2t)=-Dc_su'/L$, or $u'(\xi_2)=-\xi_2$. At $\xi_1$ the slope is continuous, because $f$ starts from zero and no finite amount of C reacts at one depth. To solve (5), one chooses $\xi_2$, integrates toward the surface, reads $\xi_1$ where $u=\phi$, and adjusts $\xi_2$ until $u(0)=1$.

The equation also gives a useful estimate. It is linear in $u'$ for a given $u$, so $u'$ keeps the negative sign it has at the inner front. Hence $u''>0$ behind $X_1$: the profile is convex and lies below the chord joining its ends. Less oxygen means more C left in solution, so the chord overestimates $\theta$. With $y=x/X_1$ and $q=1-\phi$, the chord is $u=1-qy$, and

$$\theta_0=1-2\phi\int_0^1\frac{y\,dy}{1-qy}.$$

Writing $y/(1-qy)=q^{-1}[(1-qy)^{-1}-1]$ and integrating each term yields

$$\theta<\theta_0=1-2\phi\left[\frac{\ln(1/\phi)}{(1-\phi)^2}-\frac1{1-\phi}\right].\tag{6}$$

Used in (4), $\theta_0$ gives closed lower bounds, valid for $c_s/b\to0$, that are closer to the equilibrium depths than the sharp ones.

When the C threshold is very low, the two laws lead to the same small gap. To see this, take $\varepsilon=0$. The slope at $\xi_1$ is still $-\xi_2$, and a convex curve lies above its tangent, so $u\ge\phi+\xi_2(\xi_1-\xi)$. The retained part of C then obeys

$$1-\theta=\frac2{\xi_1^2}\int_0^{\xi_1}\frac{\xi\phi}{u}\,d\xi
\le\frac{2\phi}{\xi_1\xi_2}\ln\left(1+\frac{\xi_1\xi_2}{\phi}\right),$$

where the factor $\xi$ was replaced by its largest value $\xi_1$. By the bounds above, $\xi_1$ and $\xi_2$ stay finite and nonzero as $\phi\to0$ at fixed $\alpha$. The right side vanishes, and $\theta\to1$. Now put $r=1+s$ in (4) and keep first order in $s$ and $\phi$. The result is $s=\phi(1+\theta\alpha)$, so that

$$1-\frac{X_1}{X_2}\to\phi(1+\alpha),\qquad X_2^2\to\frac{2Dc_st}{a+b}.\tag{7}$$

A large difference in oxide stability therefore does not by itself separate the fronts widely. If $\phi(1+\alpha)\ll1$ as well, they nearly coincide. Unless C binds much more oxygen than B, a wide gap needs a threshold $c_1$ that is an appreciable part of the surface content. At $\alpha=2.667$ and $\varepsilon=0$, the equilibrium gap differs from $\phi(1+\alpha)$ by 1.55 % of that value at $\phi=0.001$, and by 0.19 % at $\phi=0.0001$.

Both uptake laws were also tested by following total oxygen in time on a grid of 150 cells, without assuming parabolic growth. The test took $\phi=0.2$, $\alpha=2.667$ and $b=5c_s$, so that dissolved oxygen counted. The coefficients $X_i/\sqrt t$, averaged over the last quarter of the run, agreed with the error-function solution and with (5) to about 0.02 %.

For an example, take a dilute copper alloy with nickel and aluminium near 1273 K, its surface held at the equilibrium between copper and copper(I) oxide. Nickel is C, forming NiO; aluminium is B, forming Al₂O₃. The contents are 0.020 Ni and 0.005 Al per metal atom, so $a=0.0200$ and $b=1.5\times0.005=0.0075$. Rough values for this regime are $D=2.0\times10^{-5}$ cm²/s, $c_s=1.5\times10^{-4}$ and $c_1=3.0\times10^{-5}$. They give $\phi=0.20$, $\alpha=2.667$ and $\varepsilon=0.02$. After 3600 s,

$$L=\sqrt{\frac{2(2.0\times10^{-5})(1.5\times10^{-4})(3600)}{0.0075}}\ \text{cm}=537\ \mu\text{m}.$$

Sharp conversion gives

$$r=\frac{1+\sqrt{1+4(0.2)(0.8)(2.667)}}{1.6}=1.653,$$

$$X_2=537\sqrt{\frac{0.2(1.653)}{0.653}}\ \mu\text{m}=382\ \mu\text{m},\qquad X_1=231\ \mu\text{m}.$$

The chord estimate (6) is $\theta_0=0.494$, which changes the ratio to $r=1.474$ and the depths to $X_1=287$ µm and $X_2=423$ µm. Solving (5) with $\varepsilon=0$ gives $\theta=0.448$, $X_1=295$ µm and $X_2=429$ µm, with a gap of 134 µm. Relative to these equilibrium depths, the sharp law is low by 22 % for $X_1$ and 11 % for $X_2$, and the chord estimate by 2.5 % and 1.3 %.

The difference comes from nickel that stays in solution. The oxidized fraction is 80 % at the surface, 64 % at half the depth $X_1$, and zero at $X_1$. An observation that needs a finite amount of NiO to detect it would place the outer front at less than 295 µm. With $\alpha$ held fixed, the choice of uptake law has little effect on the depth ratio at $\phi=0.01$, where $X_1/X_2$ is 0.965 for sharp conversion and 0.967 at equilibrium. At $\phi=0.5$ the ratios are 0.343 and 0.444.

The neglected effects can be sized with the same numbers. Restoring dissolved oxygen lowers both depths by less than 0.2 %. For aluminium mobility, take a rough diffusivity $D_B=3\times10^{-9}$ cm²/s and let $w=X_2/(2\sqrt{D_Bt})$. Ahead of a front that absorbs all arriving aluminium, its content relative to the initial one is $1-\operatorname{erfc}(x/2\sqrt{D_Bt})/\operatorname{erfc}w$. Dividing the flux into the front by the front speed gives the aluminium content of the oxide zone, relative to the initial one:

$$E=\frac{e^{-w^2}}{\sqrt\pi\,w\operatorname{erfc}w}.$$

With $\sqrt{D_Bt}=33$ µm the enrichment $E-1$ is about 1 %. For nickel, with a rough diffusivity of $6\times10^{-10}$ cm²/s, the diffusion length is 15 µm, well below the gap. The local-equilibrium law requires the spacing of NiO particles to be smaller than this length.

Oxide particles also obstruct oxygen. Rough molar volumes of 7.1, 11 and 26 cm³/mol for Cu, NiO and Al₂O₃ give an oxide fraction

$$v=\frac{0.020(11)+0.0025(26)}{7.1}\approx0.04$$

if all solute is oxidized. For impermeable spheres, consider one core of volume fraction $v$ in a shell of unit outer radius, placed in a medium of diffusivity $D_{\rm eff}$ that carries a uniform gradient of unit size. The oxygen variation in the shell is $(A\rho+B/\rho^2)\cos\vartheta$, with $\rho$ the radius and $\vartheta$ the angle from the gradient. No flux at the core requires $A=2B/v$. Matching the outside content and flux gives $A+B=1$ and $D_{\rm eff}/D=A-2B$, hence

$$\frac{D_{\rm eff}}D=\frac{1-v}{1+v/2}.$$

Since depth varies as $\sqrt D$, using this value throughout the oxidized region lowers both depths by about 3 %. For dissolved nickel this overestimates the effect: with the local oxide fraction in each zone, $X_1$ falls by 2.1 % and $X_2$ by 1.4 %. Nickel left in solution eases the obstruction for both depths. The gap, which contains only alumina, is less obstructed; this favours $X_2$ but drains oxygen from the outer zone and lowers $X_1$. For sharp conversion $X_1$ therefore falls by 3.3 %, slightly more than the uniform value, and $X_2$ by 1.8 %.

A mixed oxide can have a larger effect. Nickel oxide and alumina can combine to NiAl₂O₄. Suppose, as a limiting case, that all aluminium binds nickel in this form at the inner front. It takes up 0.0025 Ni, raising $b$ to 0.0100 and lowering $a$ to 0.0175. The smaller amount of free nickel raises $c_1$ by the factor $0.0200/0.0175$. The depths become 275 and 399 µm, lower by 6.5 % and 7.0 %. Because the spinel needs some dissolved oxygen to form, alumina would in fact appear first, and $X_2$ would fall by less than this limit.

Internal oxidation of dilute copper–aluminium powder is used to make alumina-strengthened copper. The planar result applies to such powder while the oxidized depth is small compared with the particle radius; it does not describe particles oxidized to the centre. The example's inputs are rough, and their uncertainty can outweigh the corrections above: at fixed $\phi$, $\alpha$, $b$ and time, a factor of two in $Dc_s$ changes both depths by a factor close to $\sqrt2$ as long as $c_s\ll b$. The threshold ratio $\phi$ depends on the activity of nickel in copper and is also uncertain: at fixed $Dc_s$, halving it from 0.234 to 0.117 moves the equilibrium $X_2$ from 443 to 388 µm and $X_1$ from 290 to 301 µm. Interactions between dissolved oxygen and the solutes, and fast diffusion along grain or particle boundaries, are not included in these estimates. The numerical output lists the values used here, with one more digit for the oxide molar volumes.

## Values computed for the example and the checks

```
temperature (rough regime): 1273 K
oxygen diffusivity D: 2.0e-05 cm^2/s
surface oxygen cs: 1.50e-04 per metal atom
NiO threshold c1: 3.00e-05 per metal atom
Ni, Al contents: 0.020, 0.005 per metal atom
oxygen demands a, b: 0.0200, 0.0075 per atom
time: 3600 s
phi, alpha, epsilon: 0.200, 2.6667, 0.020
depth scale: 536.7 um
sharp: theta=1.0000, r=1.6532
  X1=230.9 um, X2=381.8 um
chord: theta=0.4941, r=1.4735
  X1=287.3 um, X2=423.4 um
equilibrium: theta=0.4485, r=1.4554
  X1=294.8 um, X2=429.0 um
equilibrium gap X2-X1: 134.3 um
oxidized Ni at surface: 80.0 %
oxidized Ni at X1/2: 64.2 %
phi; X1/X2 sharp; X1/X2 equilibrium; theta (no units)
  0.0100; 0.9652; 0.9673; 0.9080
  0.0500; 0.8530; 0.8757; 0.7272
  0.2000; 0.6049; 0.6871; 0.4485
  0.5000; 0.3431; 0.4439; 0.2137
largest simulation difference: 0.02 %
sharp X2 error, epsilon=0.01: 0.052 %
sharp X2 error, epsilon=0.001: 0.0052 %
small-gap law error, phi=0.001: 1.55 %
small-gap law error, phi=0.0001: 0.191 %
dissolved O changes X1, X2: -0.19, -0.14 %
Al diffusivity (rough): 3.0e-09 cm^2/s
Ni diffusivity (rough): 6.0e-10 cm^2/s
Al, Ni diffusion lengths: 32.9, 14.7 um
Al enrichment in oxide zone: 1.15 %
molar volume Cu (rough): 7.1 cm^3/mol
molar volume NiO (rough): 11.2 cm^3/mol
molar volume Al2O3 (rough): 25.6 cm^3/mol
largest oxide volume fraction: 4.06 %
particle blocking depth change: -3.03 %
spinel limit: X1=275.5 um, X2=399.2 um
spinel changes X1, X2: -6.5, -7.0 %
```
